**Barrier retained by a quartic ferroelectric at half its homogeneous coercive field**

For $f=-aP^2/2+bP^4/4-EP$, the barrier out of the metastable well at $E=E_c/2$ is $2\sin(\pi/18)=0.3473$ of its zero-field value. Here $P$ is the polarization, $E$ the field, $a$ and $b$ are positive coefficients, and $E_c$ is the field at which the metastable well disappears. The program finds the coercive field and the barriers from the stationary points of the energy, and asserts that they agree with the closed formula at seven fields and, to high precision, at half field. It also asserts the field derivative of the barrier, the weak-field and near-coercive laws, and that the growth of a computed mean first-passage time follows the barrier within 1 percent. For non-uniform reversal it asserts the width at which the uniform saddle gains a second unstable direction, and compares the edge-wall energy from quadrature with a profile solved on a grid. For the hafnia-like example the output gives barrier densities of 0.162 eV/nm³ at zero field and 0.056 eV/nm³ at half field. In a 10 nm cubic grain at half field, an edge wall needs 9.3 eV against 56.3 eV for uniform reversal, so the uniform path is not the cheapest there.

## Program and output

```python
# RESULT UNDER TEST
# A uniform ferroelectric with free-energy density
#     f(P) = -a P^2/2 + b P^4/4 - E P      (a, b > 0)
# keeps the fraction 2 sin(pi/18) = 0.347 of its zero-field barrier when E is
# half the homogeneous coercive field Ec.  For any e = E/Ec in [0, 1):
#     R(e) = (16/sqrt 3) sin(alpha)^3 cos(alpha),  alpha = arccos(e)/3.
# P: polarization, P0 = sqrt(a/b): zero-field well, p = P/P0.
# Barrier: saddle minus metastable well (the well with P opposed to E).
# g: gradient coefficient, energy density g (dP/dx)^2 / 2.
# Reduced energy u = f b/a^2; reduced length unit sqrt(g/a).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq


def real_sorted(roots):
    roots = np.asarray(roots, dtype=complex)
    scale = np.max(np.abs(roots))
    return np.sort(roots[np.abs(roots.imag) < 1e-8 * scale].real)


def coercive_by_definition(landau):
    """Largest field for which the negative well still exists."""
    turning = real_sorted(landau.deriv(2).roots)
    return np.max(landau.deriv()(turning))


def barrier_by_definition(landau, field):
    """Energy of the saddle minus that of the metastable well."""
    well, saddle = real_sorted((landau.deriv() - field).roots)[:2]
    return (landau(saddle) - field * saddle) - (landau(well) - field * well)


def retained_formula(e):
    alpha = np.arccos(e) / 3
    return 16 / np.sqrt(3) * np.sin(alpha)**3 * np.cos(alpha)


# ---------------- example inputs (rough, round values) ----------------
P0 = 0.20                  # C/m^2
Ec = 2.0e8                 # V/m
thickness = 10e-9          # m, also the side of a cubic grain
temperature = 300.0        # K
hot = 358.0                # K
attempt = 1.0e12           # Hz, small oscillation in the zero-field well
g = 5.0e-10                # m^3/F
layer_thickness = 0.5e-9   # m, linear dielectric in series
layer_permittivity = 20.0
breakdown = 4.0e8          # V/m
sextic = 0.1               # reduced coefficient in sextic * p^6 / 6
eV = const.e
kB = const.k
per_nm3 = 1e-27 / eV       # J/m^3 -> eV/nm^3
per_nm2 = 1e-18 / eV       # J/m^2 -> eV/nm^2

a = 3 * np.sqrt(3) * Ec / (2 * P0)
b = a / P0**2
film = np.poly1d([b / 4, 0, -a / 2, 0, 0])
reduced = np.poly1d([0.25, 0, -0.5, 0, 0])

# ---------------- coercive field and barriers from the definition -------
assert abs(coercive_by_definition(film) / Ec - 1) < 1e-9
barrier0 = barrier_by_definition(film, 0.0)
barrier_half = barrier_by_definition(film, Ec / 2)
assert abs(barrier0 / (a**2 / (4 * b)) - 1) < 1e-9
assert abs(barrier0 / (3 * np.sqrt(3) / 8 * Ec * P0) - 1) < 1e-9
for e in (0.0, 0.1, 0.3, 0.5, 0.7, 0.9, 0.99):
    direct = barrier_by_definition(film, e * Ec) / barrier0
    assert abs(direct - retained_formula(e)) < 1e-8
ratio = barrier_half / barrier0

# high-precision test of the closed form at half field
mp.mp.dps = 40
eps_mp = 1 / (3 * mp.sqrt(3))
roots_mp = sorted(mp.re(r) for r in mp.polyroots(
    [1, 0, -1, -eps_mp], maxsteps=200, extraprec=200))
energy_mp = [-r**2 / 2 + r**4 / 4 - eps_mp * r for r in roots_mp]
ratio_mp = 4 * (energy_mp[1] - energy_mp[0])
assert abs(ratio_mp - 2 * mp.sin(mp.pi / 18)) < mp.mpf(10)**(-30)
assert abs(ratio_mp**3 - 3 * ratio_mp + 1) < mp.mpf(10)**(-30)

# stationary points: bracketing search against the cosine solution
eps = coercive_by_definition(reduced) / 2
slope = lambda p: p**3 - p - eps
edge = 1 / np.sqrt(3)
p_meta = brentq(slope, -1.5, -edge, xtol=1e-14)
p_saddle = brentq(slope, -edge, edge, xtol=1e-14)
p_stable = brentq(slope, edge, 1.5, xtol=1e-14)
alpha = np.arccos(0.5) / 3
for found, shift in ((p_stable, 0), (p_meta, 2), (p_saddle, 4)):
    cosine = 2 / np.sqrt(3) * np.cos(alpha + shift * np.pi / 3)
    assert abs(found - cosine) < 1e-11
curv_meta = 3 * p_meta**2 - 1
curv_saddle = 3 * p_saddle**2 - 1
assert curv_meta > 0 > curv_saddle and 3 * p_stable**2 - 1 > 0

# field derivative of the barrier and the two limiting laws
step = 1e-4 * Ec
derivative = (barrier_by_definition(film, Ec / 2 + step)
              - barrier_by_definition(film, Ec / 2 - step)) / (2 * step)
assert abs(derivative / (-(p_saddle - p_meta) * P0) - 1) < 1e-5
line_slope = 8 / (3 * np.sqrt(3))
power_coeff = 32 * np.sqrt(2) / (27 * np.sqrt(3))
weak = barrier_by_definition(film, 1e-4 * Ec) / barrier0
assert abs((1 - weak) / 1e-4 / line_slope - 1) < 1e-3
near = barrier_by_definition(film, 0.9999 * Ec) / barrier0
assert abs(near / 1e-4**1.5 / power_coeff - 1) < 1e-3
line_half = 1 - line_slope / 2
power_half = power_coeff * 0.5**1.5

# ---------------- the barrier governs thermal escape ----------------
# Mean first-passage time of overdamped motion, metastable to stable well.
u_half = lambda p: p**4 / 4 - p**2 / 2 - eps * p
u_meta, u_saddle = u_half(p_meta), u_half(p_saddle)


def log_passage_time(beta):
    p = np.linspace(-2.0, p_stable, 40001)
    inner = cumulative_trapezoid(np.exp(-beta * (u_half(p) - u_meta)), p,
                                 initial=0)
    outer = np.exp(beta * (u_half(p) - u_saddle)) * inner
    keep = p >= p_meta
    return (np.log(beta * trapezoid(outer[keep], p[keep]))
            + beta * (u_saddle - u_meta))


exponent = (log_passage_time(300.0) - log_passage_time(200.0)) / 100.0
assert abs(exponent / (ratio / 4) - 1) < 0.01   # finite-temperature terms

# ---------------- escape numbers for the film ----------------
kT = kB * temperature
volume = kT * np.log(attempt * 1.0) / barrier_half    # escapes in 1 s
log_time0 = np.log10(np.exp(1)) * volume * barrier0 / kT - np.log10(attempt)
time_hot = np.exp(volume * barrier_half / (kB * hot)) / attempt
attempt_factor = np.sqrt(2 / curv_meta)

# ---------------- neglected: non-uniform reversal ----------------
length = np.sqrt(g / a)
critical_width = np.pi * np.sqrt(g / (a * abs(curv_saddle)))


def negative_modes(curvature, h):
    n = len(curvature)
    diag = np.full(n, 2 / h**2)
    diag[0] = diag[-1] = 1 / h**2
    values = eigh_tridiagonal(diag + curvature, np.full(n - 1, -1 / h**2),
                              eigvals_only=True)
    return int(np.sum(values < 0))


for factor, expected in ((0.95, 1), (1.05, 2)):
    n = 300
    h = factor * critical_width / length / n
    assert negative_modes(np.full(n, curv_saddle), h) == expected

# Wall entering from a free edge: energy per area of the critical profile.
excess = lambda p: u_half(p) - u_meta
p_turn = brentq(excess, p_saddle, p_stable, xtol=1e-14)
edge_half = quad(lambda p: np.sqrt(max(2 * excess(p), 0.0)),
                 p_meta, p_turn, epsabs=1e-9, limit=200)[0]
edge_zero = quad(lambda p: np.sqrt(max(2 * (reduced(p) + 0.25), 0.0)),
                 -1, 1, epsabs=1e-10)[0]
assert abs(edge_zero - 2 * np.sqrt(2) / 3) < 1e-7
# Independent road: solve for the profile on a grid across the real grain.
n = 1500
h = thickness / length / n
x = (np.arange(n) + 0.5) * h
amp = np.sqrt((p_meta**2 / curv_meta - 0.5) / curv_meta)
profile = p_meta + 1 / (amp * np.cosh(np.sqrt(curv_meta) * x)
                        - p_meta / curv_meta)
for _ in range(30):
    jump = np.diff(profile) / h**2
    force = profile**3 - profile - eps
    force[:-1] -= jump
    force[1:] += jump
    bands = np.zeros((3, n))
    bands[0, 1:] = bands[2, :-1] = -1 / h**2
    bands[1] = 2 / h**2 + 3 * profile**2 - 1
    bands[1, 0] -= 1 / h**2
    bands[1, -1] -= 1 / h**2
    change = solve_banded((1, 1), bands, -force)
    profile = profile + change
    if np.max(np.abs(change)) < 1e-9:
        break
assert np.max(np.abs(change)) < 1e-9
assert profile[0] - profile[-1] > 0.5
grid_energy = h * np.sum(excess(profile)) + np.sum(np.diff(profile)**2) / (2*h)
assert abs(grid_energy / edge_half - 1) < 2e-3         # grid error
assert negative_modes(3 * profile**2 - 1, h) == 1
area_unit = np.sqrt(g * a) * P0**2
grain_edge0 = edge_zero * area_unit * thickness**2
grain_edge_half = edge_half * area_unit * thickness**2
grain0 = barrier0 * thickness**3
grain_half = barrier_half * thickness**3
assert grain_edge_half < grain_half and grain_edge0 < grain0

# ---------------- neglected: series layer, sixth order, spread ----------
load = layer_thickness / (const.epsilon_0 * layer_permittivity * thickness)
loaded = film + np.poly1d([load / 2, 0, 0])
loaded_Ec = coercive_by_definition(loaded)
loaded_ratio = (barrier_by_definition(loaded, Ec / 2)
                / barrier_by_definition(loaded, 0.0))
loaded_own = (barrier_by_definition(loaded, loaded_Ec / 2)
              / barrier_by_definition(loaded, 0.0))
assert abs(loaded_own - ratio) < 1e-8
six = np.poly1d([sextic / 6, 0, 0.25, 0, -0.5, 0, 0])
six_ratio = (barrier_by_definition(six, coercive_by_definition(six) / 2)
             / barrier_by_definition(six, 0.0))
spread_low = barrier_by_definition(film, Ec / 2 / 0.9) / barrier0
spread_high = barrier_by_definition(film, Ec / 2 / 1.1) / barrier0

# ---------------- neglected: quantum tunnelling of P ----------------
# Crossover: the thermal imaginary time hbar/(k T) equals the period of
# small motion about the saddle in the inverted potential.
omega_saddle = 2 * np.pi * attempt * np.sqrt(abs(curv_saddle) / 2)
crossover = const.hbar * omega_saddle / (2 * np.pi * kB)
stop = lambda t, y: y[1]
stop.direction = 1
motion = solve_ivp(lambda t, y: [y[1], slope(y[0])], (0, 10),
                   [p_saddle + 1e-3, 0.0], events=stop,
                   rtol=1e-10, atol=1e-13)
half_periods = [t for t in motion.t_events[0] if t > 0.1]
time_unit = 1 / (2 * np.pi * attempt / np.sqrt(2))     # well curvature is 2
period = 2 * half_periods[0] * time_unit
assert abs(const.hbar / (kB * period) / crossover - 1) < 1e-3

# ---------------- printed numbers ----------------
uC = 100.0                 # C/m^2 -> uC/cm^2
MV = 1e-8                  # V/m -> MV/cm
print(f"input P0 = {P0*uC:.1f} uC/cm2")
print(f"input homogeneous coercive field = {Ec*MV:.2f} MV/cm")
print(f"applied field = {Ec/2*MV:.2f} MV/cm")
print(f"film thickness and grain side = {thickness*1e9:.1f} nm")
print(f"temperature = {temperature:.0f} K, kT = {kT/eV:.5f} eV")
print(f"attempt frequency = {attempt/1e12:.1f} THz")
print(f"a = {a:.4e} m/F")
print(f"b = {b:.4e} m^5/(F C^2)")
print(f"alpha at half field = {np.degrees(alpha):.3f} degrees")
print(f"reduced p: metastable {p_meta:.5f}, saddle {p_saddle:.5f}, "
      f"stable {p_stable:.5f}")
print(f"P: metastable {p_meta*P0*uC:.2f}, saddle {p_saddle*P0*uC:.2f}, "
      f"stable {p_stable*P0*uC:.2f} uC/cm2")
print(f"reduced u: metastable {u_meta:.6f}, saddle {u_saddle:.6f}")
print(f"reduced curvature: metastable {curv_meta:.4f}, "
      f"saddle {curv_saddle:.4f}")
print(f"retained fraction from roots = {ratio:.6f}")
print(f"2 sin(pi/18) = {2*np.sin(np.pi/18):.6f}")
print(f"weak-field line at half field = {line_half:.4f}")
print(f"3/2 law: coefficient {power_coeff:.4f}, at half field "
      f"{power_half:.4f}")
for e in (0.25, 0.75, 0.9):
    print(f"retained fraction at E/Ec = {e:.2f}: "
          f"{barrier_by_definition(film, e*Ec)/barrier0:.4f}")
print(f"first-passage exponent / barrier = {exponent/(ratio/4):.5f}")
print(f"barrier density, zero field = {barrier0*per_nm3:.4f} eV/nm3 "
      f"= {barrier0/1e6:.2f} MJ/m3")
print(f"barrier density, half field = {barrier_half*per_nm3:.4f} eV/nm3 "
      f"= {barrier_half/1e6:.2f} MJ/m3")
print(f"uniform grain barrier: zero field {grain0/eV:.1f} eV, "
      f"half field {grain_half/eV:.1f} eV")
print(f"volume escaping in 1 s at half field = {volume*1e27:.2f} nm3")
print(f"cube root of that volume = {volume**(1/3)*1e9:.2f} nm")
print(f"its barrier: half field {volume*barrier_half/eV:.3f} eV, "
      f"zero field {volume*barrier0/eV:.3f} eV")
print(f"log10(its zero-field lifetime in s) = {log_time0:.1f}")
print(f"its half-field escape time at {hot:.0f} K = {time_hot*1e3:.2f} ms")
print(f"time factor from softer metastable well = {attempt_factor:.3f}")
print(f"gradient coefficient = {g:.1e} m3/F, length unit "
      f"{length*1e9:.3f} nm")
print(f"largest width with one unstable mode = {critical_width*1e9:.2f} nm")
print(f"edge-wall barrier per area: zero field "
      f"{edge_zero*area_unit*per_nm2:.4f}, half field "
      f"{edge_half*area_unit*per_nm2:.4f} eV/nm2")
print(f"flat edge wall, upper bound on grain barrier: zero field {grain_edge0/eV:.1f} eV, "
      f"half field {grain_edge_half/eV:.1f} eV")
print(f"edge-wall retained fraction = {edge_half/edge_zero:.4f}")
print(f"series layer = {layer_thickness*1e9:.1f} nm, relative "
      f"permittivity {layer_permittivity:.0f}")
print(f"with layer: a falls by {100*load/a:.1f} percent, coercive field "
      f"{loaded_Ec*MV:.3f} MV/cm")
print(f"with layer: retained at 1 MV/cm {loaded_ratio:.4f}, at half own "
      f"coercive field {loaded_own:.4f}")
print(f"sixth-order term {sextic:.1f} p^6/6: retained {six_ratio:.4f}")
print(f"coercive field 10 percent lower: retained {spread_low:.4f}")
print(f"coercive field 10 percent higher: retained {spread_high:.4f}")
print(f"tunnelling crossover temperature = {crossover:.2f} K")
print(f"rough breakdown field = {breakdown*MV:.1f} MV/cm, applied/breakdown "
      f"= {Ec/2/breakdown:.2f}")
print("every check passed")
```

Output:

```
input P0 = 20.0 uC/cm2
input homogeneous coercive field = 2.00 MV/cm
applied field = 1.00 MV/cm
film thickness and grain side = 10.0 nm
temperature = 300 K, kT = 0.02585 eV
attempt frequency = 1.0 THz
a = 2.5981e+09 m/F
b = 6.4952e+10 m^5/(F C^2)
alpha at half field = 20.000 degrees
reduced p: metastable -0.88455, saddle -0.20051, stable 1.08506
P: metastable -17.69, saddle -4.01, stable 21.70 uC/cm2
reduced u: metastable -0.067934, saddle 0.018890
reduced curvature: metastable 1.3473, saddle -0.8794
retained fraction from roots = 0.347296
2 sin(pi/18) = 0.347296
weak-field line at half field = 0.2302
3/2 law: coefficient 0.9677, at half field 0.3421
retained fraction at E/Ec = 0.25: 0.6435
retained fraction at E/Ec = 0.75: 0.1218
retained fraction at E/Ec = 0.90: 0.0307
first-passage exponent / barrier = 0.99928
barrier density, zero field = 0.1622 eV/nm3 = 25.98 MJ/m3
barrier density, half field = 0.0563 eV/nm3 = 9.02 MJ/m3
uniform grain barrier: zero field 162.2 eV, half field 56.3 eV
volume escaping in 1 s at half field = 12.68 nm3
cube root of that volume = 2.33 nm
its barrier: half field 0.714 eV, zero field 2.057 eV
log10(its zero-field lifetime in s) = 22.6
its half-field escape time at 358 K = 11.37 ms
time factor from softer metastable well = 1.218
gradient coefficient = 5.0e-10 m3/F, length unit 0.439 nm
largest width with one unstable mode = 1.47 nm
edge-wall barrier per area: zero field 0.2683, half field 0.0930 eV/nm2
flat edge wall, upper bound on grain barrier: zero field 26.8 eV, half field 9.3 eV
edge-wall retained fraction = 0.3465
series layer = 0.5 nm, relative permittivity 20
with layer: a falls by 10.9 percent, coercive field 1.683 MV/cm
with layer: retained at 1 MV/cm 0.2532, at half own coercive field 0.3473
sixth-order term 0.1 p^6/6: retained 0.3472
coercive field 10 percent lower: retained 0.2905
coercive field 10 percent higher: retained 0.3963
tunnelling crossover temperature = 5.06 K
rough breakdown field = 4.0 MV/cm, applied/breakdown = 0.25
every check passed
```
